## Keldysh QMC for a quantum dot: how does the sign respond to time, interaction, coupling and bias?

I model a quantum dot in a semiconductor transistor channel as one spin-degenerate level between two leads, and I want to approach the Kondo regime $U\gg\Gamma$. At time zero I switch on the interaction $UQ$, with $Q=(n_\uparrow-\tfrac12)(n_\downarrow-\tfrac12)$, and expand $D(t)=\langle Q(t)\rangle$ in $U$ on the Keldysh contour. Each vertex carries a branch index, which I can either sample or sum explicitly.

My assumed model parameters are a level half-width $\Gamma$ = 1 meV and $U$ = 1 meV. Temperature and bias are zero, and I measure at $t$ = 20 ps. In which direction, and by how much, do the sampled sign and the summed result move if I double $t$, raise $U$, change $\Gamma$, or apply a large bias?

---

## Answer

The explicit sum removes the vacuum diagrams, while sampling pays for them over the whole time interval.

### Conventions

Take $\hbar=1$, zero temperature, the level at zero energy, and two equally coupled wide-band leads at chemical potentials $\pm eV/2$ with $V\ge0$. Before the switch the dot is in its noninteracting steady state, with spectral function $A(\omega)=\Gamma/[\pi(\omega^2+\Gamma^2)]$. For the annihilation operator $d$ of either spin, particle–hole symmetry gives

$$C(\tau)=\langle d(\tau)d^\dagger(0)\rangle=\langle d^\dagger(\tau)d(0)\rangle=R(\tau)-iS(\tau),$$

$$R=\tfrac12e^{-\Gamma|\tau|},\qquad S=\int_{eV/2}^\infty A(\omega)\sin\omega\tau\,d\omega .$$

Here $|C|\le\frac12$, and integration by parts bounds $|C|$ by a constant times $1/|\tau|$. At $V=0$, with $x=\Gamma\tau>0$ and the exponential integral Ei,

$$S=\frac{e^{-x}\,\mathrm{Ei}(x)-e^{x}\,\mathrm{Ei}(-x)}{2\pi}.$$

Let $a_i=0$ denote the forward branch and $a_i=1$ the backward branch. Wick's theorem gives

$$D(t)=\sum_n\frac{(-iU)^n}{n!}\int_0^t dt_1\cdots dt_n\sum_{\{a\}}(-1)^{\sum_i a_i}\det M_\uparrow\det M_\downarrow . \tag{1}$$

The matrix $M_\uparrow=M_\downarrow=M$ has one row for each vertex and one for the observable. Its diagonal is zero, because the $\frac12$ in $Q$ cancels the equal-time contraction. If $i$ follows $j$ on the contour, $M_{ij}=-M_{ji}=C(t_i-t_j)$. Since $M$ is antisymmetric, determinants of odd size vanish.

### Summing the indices

For $t_i>t_j$, vertex $i$ follows $j$ on the contour when $a_j=0$ and precedes it when $a_j=1$. Hence

$$M_{ij}=(-1)^{a_j}R(t_i-t_j)-iS(t_i-t_j),\qquad t_i>t_j .$$

The index of the later vertex does not appear. Provided that the latest vertex is later than the observable, or that there is no observable, the determinants are therefore independent of that vertex's branch, and its two terms cancel through $(-1)^{a_i}$. This has three consequences, each valid before any time integration.

- Without the observable, every order $n\ge1$ cancels, so the vacuum series is $Z=1$.
- If the contour is extended beyond $t$, any configuration with a vertex later than the observable cancels.
- When the determinants are expanded into diagrams, a piece with no line to the rest of the diagram and no observable cancels through its own latest vertex.

What remains are diagrams connected to the observable. Suppose the points of such a diagram form $k\ge2$ groups separated by times of order $L$. Fermion lines form closed loops, so at least two lines leave each group and at least $k$ lines join the groups. These supply a factor $L^{-k}$, against $L^{k-1}$ from the relative positions. By Weinberg's power-counting theorem the integrals converge absolutely, so **each order of (1) has a finite limit as $t\to\infty$**. The price is $2^n$ terms for each set of times.

The first order is

$$D_1(t)=-iU\int_0^t\left(C^4-C^{*4}\right)d\tau=-8U\int_0^t RS\,(R^2-S^2)\,d\tau . \tag{2}$$

At $V=0$ it tends to −0.0235 times $U/\Gamma$. The integrand changes sign where $R=S$, but the magnitude of its integral, divided by the integral of its modulus, tends to the constant 0.71.

### Sampling the indices

Define the average sign $\langle s\rangle$ as the mean phase factor of the vacuum series when times and indices are sampled with the modulus of the weight. Because $Z=1$,

$$\langle s\rangle=\frac1{Z_{\rm abs}},\qquad Z_{\rm abs}=\sum_n\frac{U^n}{n!}\int_0^t dt_1\cdots dt_n\sum_{\{a\}}|\det M|^2 ,$$

where $M$ now has no row for the observable.

The weight $\det M\,\det M^*$ is again a product of two determinants, so the linked-cluster theorem writes $\ln Z_{\rm abs}$ as a sum of connected vacuum diagrams. The alternating factor that cancelled them is gone. Their relative times converge by the same power counting, and their overall position gives a factor $t$. Order by order in $U$, therefore, $\ln\langle s\rangle\simeq-\gamma t$ at long times.

At $n=2$ each of the four branch assignments has modulus $|C|^4$, which gives

$$\ln\langle s\rangle=-4U^2\int_0^t(t-\tau)\,|C|^4\,d\tau+O(U^4), \tag{3}$$

$$\gamma_2=4U^2\int_0^\infty|C|^4\,d\tau .$$

At $V=0$ this second-order rate is 0.0993 times $U^2/\Gamma$. Unless marked as holding to all orders, the signs below come from exponentiating the $U^2$ term of (3).

There is also a bound to all orders. Each weight is the expectation value of a product of $n$ operators $Q$ of norm $\frac14$, so its modulus is at most $4^{-n}$. With $2^n$ assignments and even $n$,

$$Z_{\rm abs}\le\cosh(Ut/2),\qquad\gamma\le U/2 . \tag{4}$$

### The changes

**1. Double the time.**

*Reasoning.* Vacuum diagrams get twice the room, so the sign should be roughly squared. Connected diagrams stay near the observable, so $D_1$ should stay at its plateau.

*Calculation.* The sign falls from 0.0514 to 0.00251, compared with a square of 0.00264. In (2), $|S|\le\frac12$ and $|R^2-S^2|\le\frac14$. Thus $D_1$ changes by at most $(U/2\Gamma)e^{-\Gamma t}$, which is 3.2 × 10⁻¹⁴.

**2. Double the interaction.**

*Reasoning.* The smallest vacuum diagram has two vertices, while the smallest connected diagram has one besides the observable. So $\gamma_2$ quadruples and $D_1$ doubles.

*Calculation.* The sign is raised to the fourth power and becomes 6.97 × 10⁻⁶. Meanwhile $D_1$ goes from −0.0235 to −0.0469.

**3. Go on to the Kondo regime**, with an assumed $U$ = 8 meV.

*Reasoning.* Every term of $Z_{\rm abs}$ is non-negative, so the sign keeps falling as $U$ grows. By (4), however, the rate cannot keep growing quadratically.

*Calculation.* The rate $\gamma_2$ exceeds the bound once $U/\Gamma$ passes 5.0. At the new $U$ it would be 9.66 ps⁻¹, whereas (4) allows at most 6.08 ps⁻¹, so the truncation of (3) is invalid there. Keeping the terms $n=0$ and $n=2$ of $Z_{\rm abs}$ itself gives a bound to all orders: $\langle s\rangle$ is at most 0.0052.

The coefficients of the summed series do not depend on $U$, so they keep their finite limits. This does not establish that the series converges at this $U$.

**4. Double the level width.**

*Reasoning.* At $V=0$, $C$ is a function of $\Gamma\tau$, so the time over which two vertices are correlated halves. Both $\gamma_2$ and the long-time value of $D_1$ halve, and the sign improves.

*Calculation.* The sign rises to 0.224, and $D_1$ becomes −0.0117.

**5. Disconnect the leads**, taking $\Gamma\to0$ at fixed $t$.

*Reasoning.* The correlations no longer decay, so the sign should worsen. The operator $Q$ is now conserved, so $D$ keeps its initial value of zero.

*Calculation.* With $C=\frac12$, every weight with an even number of operators $Q$ takes its largest allowed value, whatever the branches. The index sum then vanishes at each order, and (4) becomes an equality. To all orders, $\langle s\rangle=1/\cosh(Ut/2)$, which is 5.05 × 10⁻⁷.

**6. Apply a large bias**, $eV\gg\Gamma$.

*Reasoning.* Bias leaves $R$ unchanged and suppresses $S$, since $|S|\le2\Gamma/(\pi eV)$. As $V\to\infty$, $|C|^2=R^2+S^2$ drops to $R^2$, so the sign improves. The two branch terms in (2) differ through $S$, so $D_1$ disappears.

*Calculation.* With $|C|^4=e^{-4\Gamma\tau}/16$, the $U^2$ term of (3) is

$$\ln\langle s\rangle=-\frac{U^2}{16\Gamma}\left[t-\frac{1-e^{-4\Gamma t}}{4\Gamma}\right].$$

The rate falls by 37 percent, to $U^2/(16\Gamma)$, and the sign rises to 0.152. Because $|C|\ge R$, no bias gives a smaller $\gamma_2$.

### Comparison

| Case | Decay rate (ps⁻¹) | Sampled $\langle s\rangle$ | Summed $D_1$ |
|---|---|---|---|
| Starting point | 0.151 | 0.0514 | −0.0235 |
| $t$ doubled | 0.151 | 0.00251 | −0.0235 |
| $U$ doubled | 0.604 | 6.97 × 10⁻⁶ | −0.0469 |
| $\Gamma$ doubled | 0.0755 | 0.224 | −0.0117 |
| $V\to\infty$ | 0.0950 | 0.152 | 0 |
| $\Gamma\to0$ (all orders) | 0.760 | 5.05 × 10⁻⁷ | 0 |